\section*{Optimum convergence angle and minimum probe diameter in electron-beam lithography}

\section{Result and assumptions}

A round lens focuses an electron beam of wavelength $\lambda$ into a probe. The beam converges with half-angle $\alpha\ll1$, measured in radians at the probe. The lens has a third-order spherical-aberration coefficient $C_s>0$, referred to the probe side. The aperture is uniformly filled, and for the moment the source is a point and the beam has one energy. Diffraction and spherical aberration are described by the diameters
\begin{equation}
d_d=\frac{a\lambda}{\alpha},\qquad d_s=bC_s\alpha^3,\qquad a=0.61,\quad b=\tfrac12 .
\label{parts}
\end{equation}

\paragraph{Theorem.} If the probe diameter is defined by the quadrature rule $d^2=d_d^2+d_s^2$, then $d$ has one minimum as a function of $\alpha$ at fixed $\lambda$ and $C_s$. It lies at
\begin{equation}
\alpha_{\rm opt}=\left(\frac{a}{\sqrt3\,b}\right)^{1/4}\left(\frac{\lambda}{C_s}\right)^{1/4},
\label{angle}
\end{equation}
and its value is
\begin{equation}
d_{\min}=\frac{2}{\sqrt3}\,a^{3/4}(\sqrt3\,b)^{1/4}\,C_s^{1/4}\lambda^{3/4}.
\label{dmin}
\end{equation}
With the stated $a$ and $b$ the numerical prefactors are $0.916$ and $0.769$.

The quadrature rule is a convention, not a law of optics. Coherence alone does not forbid adding variances. If the wave in the aperture has a real amplitude $A$ that falls smoothly to zero and an aberration phase $\chi$, then $|\nabla(Ae^{-i\chi})|^2=|\nabla A|^2+A^2|\nabla\chi|^2$, where the gradient is taken with respect to angle. Integrated over the aperture, the two terms give the separate contributions of diffraction and aberration to the variance of the probe. But the diffraction pattern of a sharp aperture has no finite variance, as shown below, and the diameters in (\ref{parts}) are not standard deviations. The prefactors therefore belong to the rule. The exponents have a firmer basis: Section 4 derives them from the wave integral without adding any diameters.

\section{The two diameters}

\paragraph{Lemma 1 (diffraction).} Without aberration, the first dark ring of the focused probe has radius $0.61\,\lambda/\alpha$.

\paragraph{Proof.} Let $k=2\pi/\lambda$. A plane wave inclined by a small angle $\theta$ to the axis has transverse wavevector $k\theta$. At distance $r$ from the axis in the focal plane, the waves of equal $\theta$ and all azimuths $\phi$ add up to
\begin{equation}
\int_0^{2\pi}e^{ik\theta r\cos\phi}\,d\phi=2\pi J_0(k\theta r).
\end{equation}
The element of solid angle is $\theta\,d\theta\,d\phi$. Dropping the constant $2\pi$ and using $\frac{d}{dx}[xJ_1(x)]=xJ_0(x)$ with $x=k\theta r$, we obtain
\begin{equation}
\psi(r)=\int_0^\alpha J_0(k\theta r)\,\theta\,d\theta
=\frac{1}{(kr)^2}\int_0^{k\alpha r}xJ_0(x)\,dx
=\alpha^2\frac{J_1(v)}{v},\qquad v=\frac{2\pi\alpha r}{\lambda}.
\end{equation}
The first positive zero of $J_1$ gives $r=0.6098\,\lambda/\alpha$. This completes the proof.

The length $0.61\lambda/\alpha$ is a radius, yet it serves in (\ref{parts}) as an effective diameter. The reason is that the full width at half maximum of $|\psi|^2$ is $0.5145\,\lambda/\alpha$, which is of similar size. Using the full diameter of the dark ring would mean $a=1.22$.

At large $v$ the intensity $J_1^2/v^2$ falls on average as $v^{-3}$. The second moment contains $\int v^2\,v^{-3}\,v\,dv=\int dv$, which diverges. This is why adding variances cannot justify the quadrature rule here.

\paragraph{Lemma 2 (spherical aberration).} The narrowest cross-section of the ray bundle has diameter $\frac12C_s\alpha^3$. It lies a distance $\frac34C_s\alpha^2$ from the paraxial focal plane, towards the lens.

\paragraph{Proof.} By the definition of $C_s$, a ray of angle $\theta$ meets the paraxial focal plane at distance $C_s\theta^3$ from the axis, having already crossed the axis. In a plane moved by $z$ towards the lens, the ray has travelled less far beyond its crossing, and its signed height is
\begin{equation}
r(\theta)=C_s\theta^3-z\theta .
\label{ray}
\end{equation}
Write $z=\frac34C_s\alpha^2+\delta$. The edge ray and the ray at half the edge angle have heights
\begin{align}
r(\alpha)&=C_s\alpha^3-\tfrac34C_s\alpha^3-\delta\alpha
=\tfrac14C_s\alpha^3-\delta\alpha,\\
r(\alpha/2)&=\tfrac18C_s\alpha^3-\tfrac38C_s\alpha^3-\tfrac12\delta\alpha
=-\tfrac14C_s\alpha^3-\tfrac12\delta\alpha .
\end{align}
If $\delta<0$, the first height exceeds $\frac14C_s\alpha^3$. If $\delta>0$, the second exceeds it in magnitude. Hence no plane with $\delta\ne0$ has a bundle radius as small as $\frac14C_s\alpha^3$.

For $\delta=0$ this radius is reached. The interior extremum of (\ref{ray}) satisfies $3C_s\theta^2=\frac34C_s\alpha^2$, so $\theta=\alpha/2$, where $r=-\frac14C_s\alpha^3$. The end points give $r(0)=0$ and $r(\alpha)=\frac14C_s\alpha^3$. The largest distance from the axis is thus $\frac14C_s\alpha^3$, and the diameter is twice that. This completes the proof.

\section{Proof of the theorem}

Put $u=\ln\alpha$. Then
\begin{equation}
d^2=(a\lambda)^2e^{-2u}+(bC_s)^2e^{6u}.
\end{equation}
Both terms have positive second derivatives in $u$, so the sum is strictly convex. It grows without limit as $u\to\pm\infty$. There is therefore one stationary point, and it is the minimum. Setting the derivative with respect to $u$ to zero gives
\begin{equation}
-2d_d^2+6d_s^2=0\quad\Longrightarrow\quad d_s=\frac{d_d}{\sqrt3}.
\label{balance}
\end{equation}
The two contributions are not equal at the optimum. The aberration term rises three times as fast on a logarithmic scale, so its square must be three times smaller for the slopes to cancel. Inserting (\ref{parts}),
\begin{equation}
bC_s\alpha^3=\frac{a\lambda}{\sqrt3\,\alpha}
\quad\Longrightarrow\quad
\alpha^4=\frac{a}{\sqrt3\,b}\,\frac{\lambda}{C_s},
\end{equation}
whose positive root is (\ref{angle}). By (\ref{balance}), $d_{\min}^2=d_d^2(1+\frac13)=\frac43d_d^2$. Hence
\begin{align}
d_{\min}&=\frac{2}{\sqrt3}\,\frac{a\lambda}{\alpha_{\rm opt}}
=\frac{2}{\sqrt3}\,a\lambda\left(\frac{\sqrt3\,b}{a}\right)^{1/4}\left(\frac{C_s}{\lambda}\right)^{1/4}\\
&=\frac{2}{\sqrt3}\,a^{3/4}(\sqrt3\,b)^{1/4}C_s^{1/4}\lambda^{3/4},
\end{align}
which is (\ref{dmin}). This completes the proof.

\paragraph{Remark 1 (a wrong angle).} Let $x=\alpha/\alpha_{\rm opt}$, and let $d_0$ be the diffraction diameter at the optimum. Then $d_d=d_0/x$ and $d_s=x^3d_0/\sqrt3$. Dividing by $d_{\min}^2=\frac43d_0^2$ gives
\begin{equation}
\frac{d}{d_{\min}}=\sqrt{\frac{3x^{-2}+x^6}{4}} .
\label{penalty}
\end{equation}
With $x=e^w$ and small $w$, the fraction under the root is $1+6w^2$ to second order, so the ratio is $1+3w^2$. Under the quadrature rule, an angle wrong by 10\% thus costs about 3\% in diameter; other measures of the probe can respond differently. Large errors are not symmetric: half the optimum angle multiplies the diameter by $1.73$, twice the angle by $4.02$.

The limits of (\ref{penalty}) also show when the scaling laws fail. With a fixed small aperture, $x\ll1$, the diameter tends to $a\lambda/\alpha$ and a better lens does not help. With a fixed large aperture, $x\gg1$, it tends to $bC_s\alpha^3$ and a shorter wavelength does not help. The powers $1/4$ and $3/4$ require the aperture to be readjusted whenever $\lambda$ or $C_s$ changes.

\paragraph{Remark 2 (another rule of addition).} Let $d^p=d_d^p+d_s^p$ with $p>0$. The derivative with respect to $\ln\alpha$ is $-p\,d_d^p+3p\,d_s^p$. It vanishes when $d_s=3^{-1/p}d_d$, and therefore
\begin{equation}
\alpha_{\rm opt}^4=\frac{a\lambda}{3^{1/p}\,bC_s},\qquad
d_{\min}=\left(\frac43\right)^{1/p}\frac{a\lambda}{\alpha_{\rm opt}} .
\end{equation}
Changing $p$ changes the prefactors and leaves the exponents alone.

\section{The exponents from wave optics}

\paragraph{Proposition.} Let the width of the probe be defined by a criterion that depends on the shape of the intensity profile and not on its height, such as the diameter containing half the current. If this width has a minimum over aperture angle and focus, the minimum is proportional to $C_s^{1/4}\lambda^{3/4}$, and the angle at which it occurs is proportional to $(\lambda/C_s)^{1/4}$.

\paragraph{Proof.} Aberration gives each plane wave a phase $-\chi(\theta)$. The total phase $k\theta r-\chi(\theta)$ is stationary at $r=\chi'(\theta)/k$, which must be the ray height (\ref{ray}). Integration gives
\begin{equation}
\chi(\theta)=k\left(\frac{C_s\theta^4}{4}-\frac{z\theta^2}{2}\right),\qquad
\psi(r)=\int_0^\alpha J_0(k\theta r)\,e^{-i\chi(\theta)}\,\theta\,d\theta .
\end{equation}
Introduce dimensionless variables $s,\rho,\zeta$ by
\begin{equation}
\theta=\left(\frac{\lambda}{C_s}\right)^{1/4}s,\qquad
r=C_s^{1/4}\lambda^{3/4}\rho,\qquad
z=(C_s\lambda)^{1/2}\zeta .
\end{equation}
The three terms in the integrand become
\begin{align}
k\theta r&=\frac{2\pi}{\lambda}\,\lambda^{1/4+3/4}\,s\rho=2\pi s\rho,\\
\frac{kC_s\theta^4}{4}&=\frac{2\pi}{\lambda}\,\frac{C_s}{4}\,\frac{\lambda}{C_s}\,s^4=\frac{\pi s^4}{2},\\
\frac{kz\theta^2}{2}&=\frac{\pi}{\lambda}(C_s\lambda)^{1/2}\left(\frac{\lambda}{C_s}\right)^{1/2}\zeta s^2=\pi\zeta s^2 .
\end{align}
With $\sigma=\alpha(C_s/\lambda)^{1/4}$ this gives
\begin{equation}
\psi=\left(\frac{\lambda}{C_s}\right)^{1/2}\int_0^\sigma J_0(2\pi s\rho)\,
e^{-i\pi(s^4/2-\zeta s^2)}\,s\,ds .
\end{equation}
The factor in front changes the height and not the shape. The width is thus $C_s^{1/4}\lambda^{3/4}$ times a function of $\sigma$ and $\zeta$. Minimizing that function yields pure numbers, which proves the statement.

For the half-current diameter, a numerical search over angle and focus in physical units gives a minimum of $0.447\,C_s^{1/4}\lambda^{3/4}$ at $1.34\,(\lambda/C_s)^{1/4}$. Comparing $C_s=50$ mm with $5$ mm at 100 keV, and 100 keV with 20 keV at $C_s=50$ mm, gives exponents of the diameter of $0.2500$ for $C_s$ and $0.7500$ for $\lambda$. The exponents of the angle are $-0.250$ and $0.250$.

\section{A 100 keV beam writer}

Take $C_s=50$ mm, a rough typical size for a final lens with a long working distance. The kinetic energy $E$ and momentum $p_e$ obey $(E+mc^2)^2=(p_ec)^2+(mc^2)^2$, so
\begin{equation}
\lambda=\frac{h}{p_e}=\frac{hc}{\sqrt{E(E+2mc^2)}}=3.701\ \mathrm{pm}.
\end{equation}
The theorem gives
\begin{align}
\alpha_{\rm opt}&=0.9161\left(\frac{3.701\times10^{-12}}{0.050}\right)^{1/4}
=0.9161\times2.933\ \mathrm{mrad}=2.69\ \mathrm{mrad},\\
d_{\min}&=0.7689\times1.262\ \mathrm{nm}=0.97\ \mathrm{nm}.
\end{align}
In other units these are $0.154^\circ$ and $9.7$ \AA. The parts are $d_d=0.840$ nm and $d_s=0.485$ nm. Their ratio is $\sqrt3$, and $\sqrt{0.840^2+0.485^2}=0.970$. The narrowest cross-section of the ray bundle lies 271 nm from the paraxial focus. In the wave calculation at this angle, the half-current diameter is smallest in a different plane, about 180 nm from the paraxial focus.

Halving $C_s$ at fixed $\lambda$, with the angle readjusted, multiplies $d_{\min}$ by $0.841$. Halving $\lambda$ at fixed $C_s$ multiplies it by $0.595$. Because of the fourth root, halving the diameter by lens improvement alone would require a sixteen times smaller $C_s$ in this model.

The convention matters more than the third digit. Linear addition, $p=1$, gives 1.29 nm at 2.34 mrad, and $p=4$ gives 0.84 nm at 2.88 mrad. Quadrature with $a=1.22$ gives 1.63 nm at 3.20 mrad. The wave calculation gives a smallest half-current diameter of 0.56 nm at 3.94 mrad. At the angle 2.69 mrad recommended by the quadrature rule, the half-current diameter with the best focus is 0.74 nm. By that criterion the rule stops the aperture down too far. The length 0.97 nm follows from a convention for adding two diameters, while 0.56 nm is a property of the computed intensity profile, so the two need not agree.

\section{Finite source and energy width}

\paragraph{Source image.} Brightness $\beta$ is current per area and solid angle. A source image of diameter $d_g$ and a cone of solid angle $\pi\alpha^2$ carry
\begin{equation}
I=\beta\,\frac{\pi d_g^2}{4}\,\pi\alpha^2
\quad\Longrightarrow\quad
d_g=\frac{2}{\pi\alpha}\sqrt{\frac{I}{\beta}} .
\end{equation}
This varies as $1/\alpha$, like diffraction. If it is added in quadrature, the theorem holds with $a\lambda$ replaced by
\begin{equation}
\Lambda=\sqrt{(a\lambda)^2+\frac{4I}{\pi^2\beta}} .
\end{equation}
Acceleration conserves area times solid angle times $p_e^2$, so $\beta/p_e^2$, and hence $\beta\lambda^2$, is fixed for a given emitter at given current. Then $\Lambda\propto\lambda$ and the exponents survive. If instead $\beta$ itself is held fixed and the source dominates, $\Lambda$ no longer depends on $\lambda$, and neither does the minimum diameter.

For $\beta=10^9$ A/(cm$^2$\,sr), a rough value for a field-emission source at this energy, and $I=0.1$ nA, we have $\sqrt{I/\beta}=3.16$ pm. At $\alpha_{\rm opt}$ this gives $d_g=0.75$ nm. The new optimum is 1.21 nm at 2.89 mrad. At the original angle, $d_g$ reaches $0.97$ nm when the current is 0.17 nA.

\paragraph{Energy width.} Define the chromatic coefficient $C_c$ by the focus shift $\Delta f=C_c\,\Delta(p_e^2)/p_e^2$. Since $p_e^2c^2=E^2+2Emc^2$, a small energy width $\Delta E$ gives
\begin{equation}
\frac{\Delta(p_e^2)}{p_e^2}=\frac{2(E+mc^2)\,\Delta E}{E(E+2mc^2)}
=\frac{\Delta E}{E}\,\frac{1+E/mc^2}{1+E/2mc^2} .
\end{equation}
In the middle plane the extreme energies are out of focus by $\pm\Delta f/2$. They fill a disc of radius $\alpha\Delta f/2$, so $d_c=\alpha\Delta f$. With the rough values $C_c=40$ mm and $\Delta E=0.7$ eV, $d_c=0.82$ nm at $\alpha_{\rm opt}$. This is larger than $d_s$ and nearly equal to $d_d$. The disc is a ray-optical measure, however. If the wave-optical intensity at this angle is averaged uniformly over the same range of focus, the half-current diameter grows by only about 2\%. The quadrature sum can therefore strongly overstate the effect of the energy width on that diameter.

The quadrature sum of all four terms has its minimum at 2.65 mrad, where $d=1.47$ nm. That is 52\% above the two-term result. In this sum the source term favours a wider cone and the energy width a narrower one. For the values chosen here the two shifts nearly cancel, so the optimum angle barely moves; with another current or energy width it can move more.

If chromatic blur dominates over spherical blur, write $d_c=K\alpha$. Then
\begin{equation}
d^2=\frac{\Lambda^2}{\alpha^2}+K^2\alpha^2
=\left(\frac{\Lambda}{\alpha}-K\alpha\right)^2+2\Lambda K ,
\end{equation}
so $\alpha_{\rm opt}=\sqrt{\Lambda/K}$ and $d_{\min}=\sqrt{2\Lambda K}$. For a nonrelativistic beam with fixed $C_c$ and $\Delta E$, $K\propto1/E\propto\lambda^2$. With $\Lambda\propto\lambda$ the diameter then varies as $\lambda^{3/2}$, and the law of the theorem no longer applies.

\section{From the probe to a written line}

\paragraph{Focus and beam current.} A height error $\Delta z$ of the wafer produces a geometrical blur $2\alpha\Delta z$. At $\alpha_{\rm opt}$ it equals $d_{\min}$ for $\Delta z=180$ nm. Ray optics overstates the effect here, because the phase at the edge of the cone changes by only $\pi\alpha^2\Delta z/\lambda=1.1$ rad. In the wave calculation at this angle, a shift of 180 nm from the best focus enlarges the half-current diameter by about 8\%, and a shift of 360 nm by nearly one half. At this angle, height control thus matters at the level of a few hundred nanometres. A wider cone tolerates less: at 3.8 mrad a shift of 180 nm from the best focus already enlarges the half-current diameter by about 40\% when the plane moves towards the paraxial focus and by about 80\% when it moves towards the lens. The mean spacing of electrons along the beam is $ve/I=0.26$ m, where $v$ is their speed. Near the probe, mutual repulsion should therefore be weak. Higher in the column, before apertures remove current, the spacing is smaller, and that region is not treated here.

\paragraph{Scattering in the film.} Consider 30 nm of SiO$_2$ of density about 2.2 g/cm$^3$, standing for a silica-like resist. For a screened Coulomb potential the Born approximation gives, per atom of atomic number $Z$,
\begin{equation}
\frac{d\sigma}{d\Omega}=\left[\frac{2\gamma Z}{a_0(q^2+\mu^2)}\right]^2,\quad
q=2k\sin\frac\theta2,\quad \mu=\frac{Z^{1/3}}{0.885\,a_0},
\end{equation}
where $a_0$ is the Bohr radius and $\gamma=1+E/mc^2$. Since $d\Omega=2\pi q\,dq/k^2$, the cross-section for momentum transfers below $q$ is
\begin{equation}
\sigma(q)=4\pi\left(\frac{\gamma Z}{a_0k}\right)^2\left[\frac1{\mu^2}-\frac1{\mu^2+q^2}\right].
\end{equation}
Summed over the atoms, this gives an elastic mean free path of about 140 nm. A fraction $1-e^{-30/140}\approx19\%$ of the electrons scatters elastically in the film. The median angle of one event is about 28 mrad, roughly ten times the beam angle. Scattering at mid-depth moves such an electron by $0.028\times15\ \mathrm{nm}\approx0.4$ nm at the exit. These numbers depend on the assumed screening length $1/\mu$. Replacing the screened potential by that of free atoms with Hartree--Fock electron densities gives about 95 nm, 27\% and 18 mrad instead. Bonding and spin are neglected in both cases, so this is an estimate of size.

\paragraph{Energy transfer.} At distance $R$ from the path, the electron's field acts for a time of order $R/(\gamma v)$. It excites a loss $W$ efficiently if this time is shorter than $\hbar/W$, which sets an outer range $R=\gamma\hbar v/W$. For $W=20$ eV this is 6.5 nm. It is a cutoff and not a blur width, since most transfers can occur closer in. It shows all the same that exposure need not be confined to a probe of 1 nm.

\paragraph{Comparison with real writers.} Probe sizes of 100 keV writers are roughly a few nanometres, above the two-term value. Two effects left out of the theorem, the finite source and the energy width, were estimated above; at 0.1 nA and with the rough values used there, they move the result of the quadrature model from 0.97 to 1.47 nm. This does not by itself explain the size measured in a given machine. At 1 nA and the same angle and brightness, the source image alone grows by $\sqrt{10}$ to 2.4 nm. Line width also depends on secondary electrons, backscattering from the substrate and resist chemistry, none of which is computed here. Equation (\ref{angle}) is thus a starting value for the aperture, not a final setting. Minimizing all four terms together gives the optimum of the quadrature model, but not of every measure of the probe. If the wave-optical intensity is averaged uniformly over the energy width and blurred by a uniform source disc, the half-current diameter at 0.1 nA is smallest near 3.8 mrad. At the 2.65 mrad of the four-term sum it is about 25\% larger. These numbers depend on the shape of the energy distribution: a Gaussian with 0.7 eV full width at half maximum gives about 3.7 mrad and 19\%. The input values and most of the results are collected in the numerical output below.

\section*{Calculated quantities}
\begin{verbatim}
beam energy: 100 keV
Cs: 50 mm; Cc: 40 mm
energy width: 0.7 eV
brightness: 1.0e+09 A/(cm^2 sr)
beam current: 0.10 nA
wavelength: 3.7014 pm
first dark ring radius: 0.6098 lam/alpha
diffraction FWHM: 0.5145 lam/alpha
(lam/Cs)^(1/4): 2.9333 mrad
Cs^(1/4) lam^(3/4): 1.2619 nm
angle prefactor: 0.9161
diameter prefactor: 0.7689
optimum half-angle: 2.6872 mrad
optimum half-angle: 0.1540 degree
minimum diameter: 0.9702 nm = 9.702 angstrom
diffraction part at optimum: 0.8402 nm
spherical part at optimum: 0.4851 nm
least-confusion focus shift: 270.8 nm
d/d_min at 0.5 alpha_opt: 1.7332
d/d_min at 1.5 alpha_opt: 1.7835
d/d_min at 2.0 alpha_opt: 4.0234
d_min ratio, Cs halved: 0.8409
d_min ratio, wavelength halved: 0.5946
power p=1: alpha 2.3424 mrad, d 1.2852 nm
power p=2: alpha 2.6872 mrad, d 0.9702 nm
power p=4: alpha 2.8782 mrad, d 0.8430 nm
a=1.22, p=2: alpha 3.1956 mrad, d 1.6317 nm
wave optimum half-angle: 3.941 mrad
wave half-current diameter: 0.5643 nm
wave angle prefactor: 1.344
wave diameter prefactor: 0.4472
wave diameter at rule's angle: 0.7405 nm
wave exponents of d: Cs 0.2500, lam 0.7500
wave exponents of alpha: Cs -0.250, lam 0.250
chromatic diameter at alpha_opt: 0.8195 nm
source image at alpha_opt: 0.7492 nm
current for source image = d_min: 0.1677 nA
with source: alpha 2.8911 mrad, d 1.2082 nm
all four terms: alpha 2.6502 mrad, d 1.4740 nm
focus error for blur = d_min: 180.5 nm
mean electron spacing along beam: 0.263 m
SiO2 film: 30 nm, density 2.2 g/cm^3
elastic mean free path in SiO2: 141.3 nm
fraction scattered elastically: 19.1 %
median elastic angle: 27.7 mrad
exit shift after mid-film scattering: 0.415 nm
outer transfer range, 20 eV loss: 6.47 nm
\end{verbatim}
